Secondary emission and the sign of a grain's charge: comments beside one formula

The formula: I_s/I_e = (C/2) δ_m F₅(x), with x = E_m/(4T_e) and F₅(x) = x² ∫₀^∞ u⁵ exp(−xu² − u) du.

It averages the Sternglass yield δ(E) = C δ_m (E/E_m) exp(−2√(E/E_m)), with C = 7.4, so that C/2 = 3.7. Temperatures are written as energies. I_e is the magnitude of the arriving electron current, I_s that of the emitted one, and D = I_s/I_e.

Premises: an isolated sphere, small against the Debye length; collisionless orbital-motion-limited collection; singly charged ions; equal electron and ion densities far away; a yield independent of the angle of incidence; no other emission. The grain is a model of a silica particle, with assumed δ_m = 2.5 and assumed E_m = 400 eV.

[1] Beside "averages". Which energy enters δ?
The energy at impact. A grain at potential −ψ takes eψ from each electron. The arriving flux is then distributed in impact energy E as E exp(−E/T_e), multiplied by the constant exp(−eψ/T_e). The constant cancels in D, so D does not depend on ψ while the grain is negative. Every secondary is repelled and leaves.

[2] Beside "F₅". Where do u⁵ and the factor 1/2 come from?
D = T_e⁻² ∫₀^∞ E exp(−E/T_e) δ(E) dE. Put u = 2√(E/E_m), so E = E_m u²/4 and dE = E_m u du/2. The integrand gains E_m²u⁵/32, and E_m²/T_e² = 16x². The prefactor is therefore 16/32 = 1/2.
Integration by parts gives a closed form. With y = 1/(2x) and G = ½√(π/x) exp(1/(4x)) erfc(1/(2√x)),
F₅ = ¼[8y + 9y² + y³ − (15y + 10y² + y³)G].

[3] Beside "the charge turns positive as the ratio nears 1". How near?
Divide all currents by the electron current to an uncharged grain. With r = √(T_i m_e/(T_e m_i)) and η = eψ/T_e, the net current to a negative grain is
J = r(1 + ηT_e/T_i) − (1 − D) exp(−η).
At η = 0 it changes sign at D = 1 − r. Below this value an uncharged grain charges negatively, until J = 0. Above it J > 0 for every η ≥ 0, so no negative equilibrium exists and the grain becomes positive.

[4] Beside "positive". How far?
Let the secondaries leave with a Maxwellian flux of assumed temperature T_s = 2 eV. At potential +φ the fraction (1 + P) exp(−P) escapes, where P = eφ/T_s. The yield is at most Cδ_m/e², reached at E = E_m. Attraction raises the electron arrival above its uncharged value, and repulsion lowers the ion arrival. Current balance then requires
(1 + P) exp(−P) ≥ (1 − r)e²/(Cδ_m),
which caps φ.

[5] Beside "x". What does a small change do?
Since d ln δ/d ln E = 1 − √(E/E_m), D varies locally as (T_e/E_m)^p. Here p is the mean of 1 − √(E/E_m), weighted with flux times yield. Heating shifts the weight to higher E, so p falls as T_e rises.

QUESTION
A grain floats in a plasma with T_e = 20 eV, ions of mass 28.0 amu (N₂⁺) and assumed T_i = 0.05 eV. Here D = 0.901 and the potential is −12.2 V. Predict the response to each change, made separately:
(a) δ_m becomes 3;
(b) E_m becomes 500 eV;
(c) T_e becomes 50 eV;
(d) the ions become H₂⁺, of mass 2.02 amu;
(e) starting from (c), a fraction 0.05 of the electrons is given an assumed temperature of 5000 eV, at fixed total density.

REPLIES

(a) Higher maximum yield
Reasoning: D is proportional to δ_m, so it grows by the factor 1.2. The potential moves upward, and the sign flips if δ_m passes (1 − r)δ_m/D, evaluated at the start.
Calculation: that critical value is 2.78, and the new δ_m exceeds it. D becomes 1.08. The grain turns positive, and comment 4 keeps its potential below +4.58 V.

(b) Yield peak at higher energy
Reasoning: the starting exponent is p = 0.651, which is positive. Raising E_m therefore lowers D, to about 0.779 by the local power law. Fewer electrons are returned, so the grain becomes more negative.
Calculation: the full F₅ gives D = 0.776. The potential goes from −12.2 V to −19.3 V.

(c) Hotter electrons
Reasoning: T_e and E_m enter D through their ratio, so heating acts like a lower E_m and raises D. The starting exponent predicts 1.64. This is too high, because p falls on the way, to 0.469 at the new temperature.
Calculation: D = 1.51. The sign has flipped; the crossing lies at T_e = 23.6 eV. The positive potential stays below +4.05 V. Hotter electrons would drive a grain without emission more negative; here they reverse its charge.

(d) Lighter ions
Reasoning: D contains no ion property and stays at 0.901. At fixed density and T_i the ion flux grows by q = √(m_i,old/m_i,new) = 3.72. The grain becomes less negative but keeps its sign, since D is still below 1 − r. The collection factor 1 + ηT_e/T_i falls by less than q, because a smaller η also admits more electrons.
Calculation: the potential goes from −12.2 V to −4.71 V. The threshold 1 − r moves from 0.99978 to 0.99918.

(e) A hot electron group
Reasoning: for x → 0, F₅ tends to 120x², so D falls again at high temperature. It returns to 1 at 1430 eV. The added group is hotter than this and has D_h = 0.227: it delivers more electrons than it releases. The cooler group, with D_c = 1.51, does the opposite. A negative potential holds off the cooler group first, so the emission surplus can disappear while hot electrons still arrive. At larger ψ the ions take over. J can therefore change sign twice on the negative side.
Calculation: let f be the hot fraction, T_c the cooler temperature and T_h the hot one. In units of the electron current that the whole density would carry at T_c,
J = √(T_i m_e/(T_c m_i)) (1 + eψ/T_i) + (1 − f)(D_c − 1) exp(−eψ/T_c) − f√(T_h/T_c) (1 − D_h) exp(−eψ/T_h).
J vanishes at −19.5 V and at −118 V. It is positive at zero potential and negative at large positive potential, where electron arrival grows and secondaries are recaptured. A positive equilibrium therefore exists as well.
An equilibrium is stable where J passes from positive to negative as the potential rises. The more negative root is stable, the less negative one is unstable, and a positive one is stable. The same grain can thus carry either sign, depending on its charging history.

[6] Beside "a two-temperature plasma admits multiple equilibria". Does any pair of temperatures do?
No. Suppose the cooler group has D_c < 1 and the hotter one D_h > 1. Divide J by exp(−eψ/T_c): the cooler term becomes constant, and the ion and hot terms both increase with ψ. At most one negative equilibrium remains. If both D are below 1, J itself increases with ψ; if both are at least 1, J stays positive. Two negative equilibria require the order used in (e). Two groups between 10 and 50 eV cannot supply it for this model grain: p falls with temperature and is still positive at the upper end, so D rises throughout the range.